**Phase opposition in a null-biased push-pull Mach-Zehnder modulator**

For a balanced device the output field is $i\sin\theta$ times the input, with $\theta=\pi V/(2V_\pi)$, where $V$ is the drive on each electrode and $V_\pi$ takes the output from null to maximum. Drives of opposite sign, each below $2V_\pi$ in magnitude, therefore give phases 180° apart even when their magnitudes differ. The program builds the modulator from matrix exponentials of coupled-mode equations and asserts this result for random arm phases, together with the general law for a changing common phase. It also asserts the cases in which opposition fails or the symbol inverts: one-arm drive, quadrature bias with small drive, and overdrive. Further assertions compare the departures caused by unequal arm gains, a voltage error on one electrode in one symbol only, unequal splitting and even-order index changes with their formulas. For a rough AlN example with $V_\pi=20.3$ V, drives of 15.4 V and −11.9 V give field magnitudes of 0.928 and 0.795 and a separation of 180°. The gain, one-sided voltage, splitting and even-order defects, computed separately, shift that separation by between 0.0004° and 2.1°, while the same relative drive errors shift a plain phase modulator by 4.5°. That last figure is small because the two phase errors, 9° and 13.5°, partly cancel; two drives 15% low would shift its separation by 27°.

## Program and output

```python
"""
Result under test: a balanced push-pull Mach-Zehnder modulator at null has
output field i*sin(theta), theta = pi*V/(2*Vpi).  Drives of opposite sign, each
below 2*Vpi in magnitude, give phases exactly pi apart, whatever their sizes.

V      : drive voltage; arm 1 electrode carries -V, arm 2 electrode +V
Vpi    : V that carries the output from null to maximum
theta  : phase gained by arm 1 (arm 2 gains -theta)
departure : arg(E_plus/E_minus) - pi, wrapped to (-pi, pi]
The device is computed from coupled-mode matrix exponentials.
Material values are rough typical values for an AlN waveguide.
"""
import numpy as np
from scipy.constants import c, epsilon_0, h, e
from scipy.linalg import expm
from scipy.optimize import brentq

SIGMA_X = np.array([[0, 1], [1, 0]], dtype=complex)


def device(phase1, phase2, coupling=np.pi / 4):
    """Bar-port field: coupler, two arms, identical coupler."""
    coupler = expm(-1j * coupling * SIGMA_X)
    arms = expm(1j * np.diag([phase1, phase2]))
    return (coupler @ arms @ coupler)[0, 0]


def departure(field_plus, field_minus):
    return np.angle(-field_plus / field_minus)


# Inputs (SI)
wavelength = 1550e-9
index = 2.12
pockels = 1.0e-12
gap = 4e-6
overlap = 0.4
length = 0.04
kerr_n2 = 2e-19           # optical Kerr index, m^2/W
thermo_optic = 2.3e-5     # 1/K
arm_temperature_difference = 0.01
symbol_rate = 10e6
nominal = 14.0
v_plus, v_minus = 1.10 * nominal, -0.85 * nominal
k0 = 2 * np.pi / wavelength

# dc Kerr index change = kerr_dc * F^2, from the optical Kerr index
chi3 = 4 * index**2 * epsilon_0 * c * kerr_n2 / 3
kerr_dc = 3 * chi3 / (2 * index)


def arm_phase(voltage, kerr=0.0):
    """Phase from the full index ellipsoid, with optional Kerr term."""
    field = voltage / gap
    new_index = (index**-2 + pockels * field) ** -0.5 + kerr * field**2
    return k0 * length * overlap * (new_index - index)


# Half-wave voltage: root of the full response against the linear formula
vpi = wavelength * gap / (2 * index**3 * pockels * overlap * length)
vpi_root = brentq(lambda v: arm_phase(-v) - arm_phase(v) - np.pi, 1, 100)
assert abs(vpi_root / vpi - 1) < 1e-6


def theta_of(voltage):
    return np.pi * voltage / (2 * vpi)


# General law for arbitrary arm phases, then the push-pull case
rng = np.random.default_rng(4)
for _ in range(300):
    half_p, half_m = rng.uniform(0.02, np.pi - 0.02, 2)
    common_p, common_m = rng.uniform(-1.5, 1.5, 2)
    general_p = device(common_p + half_p, common_p - half_p)
    general_m = device(common_m - half_m, common_m + half_m)
    error = departure(general_p, general_m) - (common_p - common_m)
    assert abs(np.angle(np.exp(1j * error))) < 1e-10
    ideal_p, ideal_m = device(half_p, -half_p), device(-half_m, half_m)
    assert abs(departure(ideal_p, ideal_m)) < 1e-10
    assert abs(ideal_p - 1j * np.sin(half_p)) < 1e-12

# The example's two symbols
t_plus, t_minus = theta_of(v_plus), theta_of(-v_minus)
e_plus, e_minus = device(t_plus, -t_plus), device(-t_minus, t_minus)
separation = np.angle(e_plus / e_minus) % (2 * np.pi)
assert abs(separation - np.pi) < 1e-12
assert abs(abs(e_plus) - abs(e_minus)) > 0.05

# An odd but nonlinear response keeps opposition
odd_p, odd_m = np.tanh(t_plus), np.tanh(-t_minus)
assert abs(departure(device(odd_p, -odd_p), device(odd_m, -odd_m))) < 1e-12

# Overdrive beyond 2*Vpi inverts the symbol
t_over = theta_of(2.2 * vpi)
assert abs(np.angle(device(t_over, -t_over) / e_minus)) < 1e-10

# Full drive: amplitude loss is second order in the relative error
delta = 0.10
t_full = theta_of((1 + delta) * vpi)
full_loss = 1 - abs(device(t_full, -t_full))
assert abs(full_loss - np.pi**2 * delta**2 / 8) < delta**4

# Quadrature bias with small drive: no sign change, equal phases
q_p = device(0.3 + np.pi / 4, -0.3 - np.pi / 4)
q_m = device(-0.3 + np.pi / 4, 0.3 - np.pi / 4)
assert abs(np.angle(q_p / q_m)) < 1e-12

# Static thermal phase in arm 1: amplitudes move, opposition stays
beta = k0 * length * thermo_optic * arm_temperature_difference
hot_p = device(t_plus + beta, -t_plus)
hot_m = device(-t_minus + beta, t_minus)
assert abs(departure(hot_p, hot_m)) < 1e-12
assert abs(abs(hot_p) - np.sin(t_plus + beta / 2)) < 1e-12
assert abs(abs(hot_m) - np.sin(t_minus - beta / 2)) < 1e-12

# Contrast: all the phase difference put on one arm
single = departure(device(2 * t_plus, 0), device(-2 * t_minus, 0))
assert abs(single - (t_plus + t_minus)) < 1e-10

# Contrast: plain phase modulator, nominal phases +pi/2 and -pi/2
pm_p = np.exp(1j * np.pi / 2 * v_plus / nominal)
pm_m = np.exp(1j * np.pi / 2 * v_minus / nominal)
pm_departure = departure(pm_p, pm_m)

# Unequal arm gains 1+m and 1-m
m = 0.01
gain_dep = departure(device((1 + m) * t_plus, -(1 - m) * t_plus),
                     device(-(1 + m) * t_minus, (1 - m) * t_minus))
assert abs(gain_dep - m * (t_plus + t_minus)) < 1e-10

# Voltage error on electrode 1 only, in the plus symbol only
one_sided = 0.5
extra = theta_of(one_sided)
one_dep = departure(device(t_plus + extra, -t_plus), e_minus)
assert abs(one_dep - extra / 2) < 1e-10

# Unequal splitting set by a finite extinction ratio
extinction_db = 30.0
epsilon = 10 ** (-extinction_db / 20)
eta = 0.5 * np.arccos(epsilon)
power_min = abs(device(0, 0, eta)) ** 2
power_max = abs(device(np.pi / 2, -np.pi / 2, eta)) ** 2
assert abs(10 * np.log10(power_max / power_min) - extinction_db) < 1e-8
split_dep = departure(device(t_plus, -t_plus, eta),
                      device(-t_minus, t_minus, eta))
split_law = -(np.arctan(epsilon / np.tan(t_plus))
              + np.arctan(epsilon / np.tan(t_minus)))
assert abs(split_dep - split_law) < 1e-10


# Even-order response: full index against the quadratic law
def material_departure(vp, vm, kerr):
    return departure(device(arm_phase(-vp, kerr), arm_phase(vp, kerr)),
                     device(arm_phase(-vm, kerr), arm_phase(vm, kerr)))


def even_law(kerr):
    second_order = 3 / 8 * index**5 * pockels**2 + kerr
    scale = k0 * length * overlap / gap**2
    return scale * second_order * (v_plus**2 - v_minus**2)


pockels_dep = material_departure(v_plus, v_minus, 0.0)
kerr_dep = material_departure(v_plus, v_minus, kerr_dc)
assert abs(pockels_dep / even_law(0.0) - 1) < 1e-3
assert abs(kerr_dep / even_law(kerr_dc) - 1) < 1e-3
# equal magnitudes: limited only by rounding of the small index change
assert abs(material_departure(nominal, -nominal, kerr_dc)) < 1e-8

# Sizes of other neglected effects
transit = length * index / c
capacitance = epsilon_0 * 5.0 * 5e-6 * length / gap
charging = 50.0 * capacitance
heat = 2 * capacitance * v_plus**2 * symbol_rate
oxide_bound = v_plus / 1e-6 / 1e8     # all the voltage across 1 um, MV/cm
photon_energy = h * c / wavelength / e
assert transit < 0.01 / symbol_rate and charging < 0.01 / symbol_rate

deg = np.degrees
print(f"wavelength = {wavelength*1e9:.0f} nm")
print(f"AlN index (rough) = {index:.2f}")
print(f"Pockels coefficient (rough) = {pockels*1e12:.1f} pm/V")
print(f"electrode gap = {gap*1e6:.1f} um")
print(f"overlap factor = {overlap:.2f}")
print(f"arm length = {length*100:.1f} cm")
print(f"Vpi, linear formula = {vpi:.3f} V")
print(f"Vpi, full index root = {vpi_root:.3f} V")
print(f"nominal drive magnitude = {nominal:.1f} V")
print(f"actual drives = {v_plus:.2f} V and {v_minus:.2f} V")
print(f"theta magnitude, plus = {t_plus:.4f} rad")
print(f"theta magnitude, minus = {t_minus:.4f} rad")
print(f"nominal field amplitude = {np.sin(theta_of(nominal)):.4f}")
print(f"field amplitude, plus = {abs(e_plus):.4f}")
print(f"field amplitude, minus = {abs(e_minus):.4f}")
print(f"relative power, plus = {abs(e_plus)**2:.4f}")
print(f"relative power, minus = {abs(e_minus)**2:.4f}")
print(f"phase separation = {deg(separation):.6f} deg")
print(f"sign limit 2*Vpi = {2*vpi:.2f} V")
print(f"full drive, 10% error: amplitude loss = {100*full_loss:.2f} %")
print("Departures from 180 deg:")
print(f"one-arm drive = {deg(single):.2f} deg")
print(f"plain phase modulator = {deg(pm_departure):.2f} deg")
print(f"arm gains 1+m, 1-m with m = {m:.2f}: {deg(gain_dep):.3f} deg")
print(f"{one_sided:.1f} V on one electrode, plus symbol only = {deg(one_dep):.3f} deg")
print(f"extinction {extinction_db:.0f} dB: epsilon = {epsilon:.4f}")
print(f"unequal splitting = {deg(split_dep):.3f} deg")
print(f"second-order Pockels = {deg(pockels_dep):.2e} deg")
print(f"Kerr index n2 (rough) = {kerr_n2:.1e} m^2/W")
print(f"Pockels plus Kerr even terms = {deg(kerr_dep):.4f} deg")
print("Other neglected effects:")
print(f"thermo-optic coefficient (rough) = {thermo_optic:.1e} 1/K")
print(f"arm temperature difference = {arm_temperature_difference:.2f} K")
print(f"thermal bias phase = {beta:.4f} rad")
print(f"amplitudes with it = {abs(hot_p):.4f}, {abs(hot_m):.4f}")
print(f"departure with it = {abs(deg(departure(hot_p, hot_m))):.6f} deg")
print(f"symbol period = {1e9/symbol_rate:.0f} ns")
print(f"optical transit time = {transit*1e9:.3f} ns")
print(f"electrode capacitance (plate) = {capacitance*1e12:.2f} pF")
print(f"charging time (plate capacitance, 50 ohm source, no electrode resistance) = {charging*1e9:.3f} ns")
print(f"drive heat per electrode (plate capacitance, alternating symbols, both at the larger drive) = {heat*1e3:.1f} mW")
print(f"average oxide field, at most = {oxide_bound:.3f} MV/cm")
print(f"photon energy = {photon_energy:.3f} eV")
print("OK")
```

Printed output:

```
wavelength = 1550 nm
AlN index (rough) = 2.12
Pockels coefficient (rough) = 1.0 pm/V
electrode gap = 4.0 um
overlap factor = 0.40
arm length = 4.0 cm
Vpi, linear formula = 20.335 V
Vpi, full index root = 20.335 V
nominal drive magnitude = 14.0 V
actual drives = 15.40 V and -11.90 V
theta magnitude, plus = 1.1896 rad
theta magnitude, minus = 0.9192 rad
nominal field amplitude = 0.8826
field amplitude, plus = 0.9282
field amplitude, minus = 0.7951
relative power, plus = 0.8616
relative power, minus = 0.6323
phase separation = 180.000000 deg
sign limit 2*Vpi = 40.67 V
full drive, 10% error: amplitude loss = 1.23 %
Departures from 180 deg:
one-arm drive = 120.83 deg
plain phase modulator = -4.50 deg
arm gains 1+m, 1-m with m = 0.01: 1.208 deg
0.5 V on one electrode, plus symbol only = 1.106 deg
extinction 30 dB: epsilon = 0.0316
unequal splitting = -2.108 deg
second-order Pockels = 3.56e-04 deg
Kerr index n2 (rough) = 2.0e-19 m^2/W
Pockels plus Kerr even terms = 0.0503 deg
Other neglected effects:
thermo-optic coefficient (rough) = 2.3e-05 1/K
arm temperature difference = 0.01 K
thermal bias phase = 0.0373 rad
amplitudes with it = 0.9350, 0.7837
departure with it = 0.000000 deg
symbol period = 100 ns
optical transit time = 0.283 ns
electrode capacitance (plate) = 2.21 pF
charging time (plate capacitance, 50 ohm source, no electrode resistance) = 0.111 ns
drive heat per electrode (plate capacitance, alternating symbols, both at the larger drive) = 10.5 mW
average oxide field, at most = 0.154 MV/cm
photon energy = 0.800 eV
OK
```
